# Adiabatic and isothermal biaxial moduli of a cubic (001) film: a numerical check

```python
# Result under test: for a cubic (001) film with a traction-free surface,
#   M_S/M_T - 1 = d*(1/B - 1/C11) to first order in d = B_S - B_T,
# and exactly that expression divided by (1 + d/C11).
# M: biaxial modulus (equal in-plane stress / equal in-plane strain);
# S, T: adiabatic, isothermal; B: bulk modulus; C11, C12, C44: stiffnesses.
# B and C11 on the right are isothermal. Moduli are in eV/angstrom^3.
# alpha: linear expansion (1/K); heat_cap: heat capacity at fixed strain
# (eV/angstrom^3/K); b = 3*alpha*B: thermal stress per kelvin.
import itertools
import numpy as np
import mpmath as mp
from scipy import constants
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq

mp.mp.dps = 50


def stiffness(c11, c12, c44):
    C = np.diag([c11 - c12] * 3 + [c44] * 3).astype(float)
    C[:3, :3] += c12
    return C


def bulk(C):
    return C[:3, :3].sum() / 9


def film_modulus(C):
    """Equal in-plane stresses, all other stresses zero, from compliance."""
    S = np.linalg.inv(C)
    return 1 / (S[0, 0] + S[0, 1])


def free_energy(strain, T, C, b, heat_cap, T0):
    elastic = sum(mp.mpf(float(C[i, j])) * strain[i] * strain[j]
                  for i in range(6) for j in range(6)) / 2
    theta = T - T0
    return (elastic - b * theta * sum(strain[:3])
            - heat_cap * (T * mp.log(T / T0) - theta))


def isentropic_temperature(strain, b, heat_cap, T0):
    return T0 * mp.exp(-b * sum(strain[:3]) / heat_cap)


def internal_energy(strain, C, b, heat_cap, T0):
    """Energy at constant entropy; the reference entropy is zero."""
    T = isentropic_temperature(strain, b, heat_cap, T0)
    return free_energy(strain, T, C, b, heat_cap, T0)


def adiabatic_stiffness(C, b, heat_cap, T0):
    """Second strain derivatives of the energy at constant entropy."""
    h = mp.mpf('1e-8')
    H = np.zeros((6, 6))
    for i in range(6):
        for j in range(i, 6):
            total = mp.mpf(0)
            for si, sj in itertools.product((1, -1), repeat=2):
                v = [mp.mpf(0)] * 6
                v[i] += si * h
                v[j] += sj * h
                total += si * sj * internal_energy(v, C, b, heat_cap, T0)
            H[i, j] = H[j, i] = float(total / (4 * h * h))
    return H


def adiabatic_film(e, C, b, heat_cap, T0):
    """In-plane stress, temperature change and normal strain."""
    h = mp.mpf('1e-12')
    e = mp.mpf(e)

    def stress(k, e3):
        up, down = [[e, e, e3, mp.mpf(0), mp.mpf(0), mp.mpf(0)]
                    for _ in range(2)]
        up[k] += h
        down[k] -= h
        return (internal_energy(up, C, b, heat_cap, T0)
                - internal_energy(down, C, b, heat_cap, T0)) / (2 * h)

    e3 = mp.findroot(lambda x: stress(2, x), (-e, mp.mpf(0)),
                     solver='secant', tol=mp.mpf('1e-28'))
    T = isentropic_temperature([e, e, e3], b, heat_cap, T0)
    return float(stress(0, e3)), float(T - T0), float(e3)


# Rough typical silicon parameters.
c11, c12, c44 = 1.0, 0.40, 0.50
alpha, heat_cap, T0 = 2.6e-6, 1.0e-5, 300.0
C_T = stiffness(c11, c12, c44)
B = bulk(C_T)
b = 3 * alpha * B

# Cubic symmetry makes a general symmetric second-rank tensor isotropic.
A = np.array([[1.0, 0.3, -0.7], [0.3, 2.5, 0.4], [-0.7, 0.4, -1.1]])
operations = [np.diag(s) @ np.eye(3)[list(p)]
              for p in itertools.permutations(range(3))
              for s in itertools.product((1, -1), repeat=3)]
average = sum(R @ A @ R.T for R in operations) / len(operations)
assert np.allclose(average, np.eye(3) * np.trace(A) / 3, atol=1e-12)

# The thermal stress b gives the stated free expansion.
expansion = np.linalg.solve(C_T, b * np.array([1, 1, 1, 0, 0, 0]))
assert np.allclose(expansion, [alpha] * 3 + [0] * 3, rtol=1e-12, atol=1e-18)

# The temperature used really keeps the entropy at its reference value.
probe = [mp.mpf(x) for x in ('0.01', '-0.003', '0.006', '0.002', '0', '0')]
T_probe = isentropic_temperature(probe, b, heat_cap, T0)
entropy = -mp.diff(lambda t: free_energy(probe, t, C_T, b, heat_cap, T0),
                   T_probe)
assert abs(entropy) < 1e-12 * heat_cap

# Stiffness shift and film modulus: silicon, strong coupling, other crystals.
cases = [(c11, c12, c44, b), (c11, c12, c44, 10 * b),
         (1.7, 1.2, 0.7, 4e-5), (0.9, -0.15, 0.3, 3e-5)]
for k11, k12, k44, coupling in cases:
    C = stiffness(k11, k12, k44)
    C_ad = adiabatic_stiffness(C, coupling, heat_cap, T0)
    shift = bulk(C_ad) - bulk(C)
    pattern = np.zeros((6, 6))
    pattern[:3, :3] = T0 * coupling**2 / heat_cap
    assert np.allclose(C_ad - C, pattern, atol=1e-11)
    M_iso = film_modulus(C)
    assert np.isclose(M_iso, k11 + k12 - 2 * k12**2 / k11, rtol=1e-12)
    assert np.isclose(M_iso, 3 * bulk(C) * (k11 - k12) / k11, rtol=1e-12)
    change = film_modulus(C_ad) / M_iso - 1
    slope = 1 / bulk(C) - 1 / k11
    assert np.isclose(change, shift * slope / (1 + shift / k11), rtol=1e-8)
    assert 0 < change < shift / bulk(C)

# The remainder after the first-order term falls as the square of d.
remainders, shifts = [], []
for factor in (1, 3):
    C_ad = adiabatic_stiffness(C_T, factor * b, heat_cap, T0)
    shift = bulk(C_ad) - B
    shifts.append(shift)
    remainders.append(film_modulus(C_ad) / film_modulus(C_T) - 1
                      - shift * (1 / B - 1 / c11))
order = np.log(remainders[1] / remainders[0]) / np.log(shifts[1] / shifts[0])
assert abs(order - 2) < 0.01

# Silicon results.
C_S = adiabatic_stiffness(C_T, b, heat_cap, T0)
d = bulk(C_S) - B
M_T, M_S = film_modulus(C_T), film_modulus(C_S)
direct = M_S / M_T - 1
first = d * (1 / B - 1 / c11)
first_ad = d * (1 / bulk(C_S) - 1 / C_S[0, 0])
assert abs(first_ad - direct) < 5 * d**2

# Mechanism: adiabatic cooling and blocked contraction give the extra stress.
e_small = 1e-6
sigma, theta, e3 = adiabatic_film(e_small, C_T, b, heat_cap, T0)
assert np.isclose(sigma / (M_T * e_small) - 1, -alpha * theta / e_small,
                  rtol=1e-6)
assert np.isclose(sigma / e_small, M_S, rtol=1e-8)
assert np.isclose(e3 / e_small, -2 * C_S[0, 1] / C_S[0, 0], rtol=1e-5)
e_film = 0.01
_, cooling, e3_film = adiabatic_film(e_film, C_T, b, heat_cap, T0)
assert cooling < 0

# Hot film: rough thermal parameters, elastic constants kept fixed.
T_hot, alpha_hot, cap_hot = 900.0, 4.0e-6, 1.3e-5
C_hot = adiabatic_stiffness(C_T, 3 * alpha_hot * B, cap_hot, T_hot)
d_hot = bulk(C_hot) - B
change_hot = film_modulus(C_hot) / M_T - 1

# Neglected: third-order elasticity (rough constants, Lagrangian strain).
c111, c112, c123 = -5.0, -2.8, -0.4


def cubic_energy(stretch):
    x, y, z = [s + s * s / 2 for s in stretch]
    return (c11 * (x*x + y*y + z*z) / 2 + c12 * (x*y + y*z + z*x)
            + c111 * (x**3 + y**3 + z**3) / 6
            + c112 * (x*x*(y + z) + y*y*(x + z) + z*z*(x + y)) / 2
            + c123 * x * y * z)


def nominal_stress(k, e, normal):
    v = [complex(e), complex(e), complex(normal)]
    v[k] += 1e-30j
    return cubic_energy(v).imag / 1e-30


def nonlinear_change(e):
    normal = brentq(lambda z: nominal_stress(2, e, z), -0.05, 0.02,
                    xtol=1e-15)
    return nominal_stress(0, e, normal) / (M_T * e) - 1


assert abs(nonlinear_change(1e-5)) < 1e-3
nonlinear = nonlinear_change(e_film)

# Neglected: miscut, from the full elastic tensor and a free tilted surface.
I = np.eye(3)
C4 = (c12 * np.einsum('ij,kl->ijkl', I, I)
      + c44 * (np.einsum('ik,jl->ijkl', I, I)
               + np.einsum('il,jk->ijkl', I, I))
      + (c11 - c12 - 2 * c44) * np.einsum('ai,aj,ak,al->ijkl', I, I, I, I))


def oriented_modulus(n):
    P = I - np.outer(n, n)
    CP = np.einsum('ijkl,kl->ij', C4, P)
    traction = CP @ n
    acoustic = np.einsum('ijkl,j,l->ik', C4, n, n)
    return (np.sum(P * CP)
            - traction @ np.linalg.solve(acoustic, traction)) / 2


assert np.isclose(oriented_modulus(np.array([0., 0., 1.])), M_T, rtol=1e-12)
miscut_deg = 1.0
tilt = np.radians(miscut_deg)
normal_dir = np.array([np.sin(tilt) / np.sqrt(2),
                       np.sin(tilt) / np.sqrt(2), np.cos(tilt)])
miscut = oriented_modulus(normal_dir) / M_T - 1

# Neglected: softening with temperature and surface elasticity (rough scales).
softening = 1.0e-4
masking_T = direct / softening
thickness_nm, surface_modulus = 100.0, 0.6
surface_change = surface_modulus / (M_T * thickness_nm * 10)

# Neglected: heat loss; ideal sink on one face, insulation on the other.
n_cells = 400
diagonal = np.full(n_cells, 2.0)
diagonal[0], diagonal[-1] = 3.0, 1.0
lowest = eigvalsh_tridiagonal(diagonal, -np.ones(n_cells - 1), select='i',
                              select_range=(0, 0))[0] * n_cells**2
assert np.isclose(lowest, (np.pi / 2)**2, rtol=1e-4)
diffusivity = 0.8
leak_ps = (thickness_nm * 1e-7)**2 / (diffusivity * lowest) * 1e12
leak_GHz = 1e3 / (2 * np.pi * leak_ps)

to_GPa = constants.e * 1e30 / 1e9
print("Silicon (001) film, rough typical parameters")
print(f"C11, isothermal: {c11:.2f} eV/A^3")
print(f"C12, isothermal: {c12:.2f} eV/A^3")
print(f"C44: {c44:.2f} eV/A^3")
print(f"Temperature: {T0:.0f} K")
print(f"Linear expansion alpha: {alpha:.1e} 1/K")
print(f"Heat capacity at fixed strain: {heat_cap:.1e} eV/(A^3 K)")
print(f"Bulk modulus B, isothermal: {B:.4f} eV/A^3")
print(f"Thermal stress coefficient b: {b:.3e} eV/(A^3 K)")
print(f"Ratio b/heat capacity: {b / heat_cap:.3f} (no unit)")
print(f"Bulk modulus difference d: {d:.4e} eV/A^3 = {d*to_GPa:.4f} GPa")
print(f"Fractional bulk change d/B: {d / B:.4e} (no unit)")
print(f"1/B - 1/C11: {1 / B - 1 / c11:.4f} A^3/eV")
print(f"M isothermal: {M_T:.6f} eV/A^3 = {M_T * to_GPa:.3f} GPa")
print(f"M adiabatic: {M_S:.6f} eV/A^3 = {M_S * to_GPa:.3f} GPa")
print(f"Fractional change of M, direct: {direct:.6e} (no unit)")
print(f"First-order formula: {first:.6e} (no unit)")
print(f"First order with adiabatic B, C11: {first_ad:.6e} (no unit)")
print(f"Relative error of first order: {first / direct - 1:.2e} (no unit)")
print(f"Fitted power of d in remainder: {order:.4f} (no unit)")
print(f"In-plane strain for cooling: {100 * e_film:.1f} %")
print(f"Normal strain at that strain: {100 * e3_film:.3f} %")
print(f"Adiabatic temperature change: {cooling:.3f} K")
print("Hot film, elastic constants kept fixed")
print(f"Temperature: {T_hot:.0f} K")
print(f"Linear expansion: {alpha_hot:.1e} 1/K")
print(f"Heat capacity: {cap_hot:.1e} eV/(A^3 K)")
print(f"Bulk modulus difference d: {d_hot:.3e} eV/A^3")
print(f"Fractional change of M: {change_hot:.3e} (no unit)")
print("Neglected effects at 300 K, rough parameters")
print(f"C111, C112, C123: {c111:.1f}, {c112:.1f}, {c123:.1f} eV/A^3")
print(f"Third-order change of stress/strain: {100 * nonlinear:.2f} %")
print(f"Miscut toward [110]: {miscut_deg:.1f} degree")
print(f"Fractional change of M by miscut: {miscut:.2e} (no unit)")
print(f"Fractional softening of M: {softening:.1e} 1/K")
print(f"Warming that cancels the effect: {masking_T:.2f} K")
print(f"Film thickness: {thickness_nm:.0f} nm")
print(f"Surface modulus, assumed scale: {surface_modulus:.1f} eV/A^2")
print(f"Surface fraction of M: {surface_change:.2e} (no unit)")
print(f"Thermal diffusivity, bulk: {diffusivity:.1f} cm2/s")
print(f"Heat-loss time to ideal sink: {leak_ps:.1f} ps")
print(f"Matching frequency: {leak_GHz:.2f} GHz")
print("OK")
```

Printed output:

```
Silicon (001) film, rough typical parameters
C11, isothermal: 1.00 eV/A^3
C12, isothermal: 0.40 eV/A^3
C44: 0.50 eV/A^3
Temperature: 300 K
Linear expansion alpha: 2.6e-06 1/K
Heat capacity at fixed strain: 1.0e-05 eV/(A^3 K)
Bulk modulus B, isothermal: 0.6000 eV/A^3
Thermal stress coefficient b: 4.680e-06 eV/(A^3 K)
Ratio b/heat capacity: 0.468 (no unit)
Bulk modulus difference d: 6.5707e-04 eV/A^3 = 0.1053 GPa
Fractional bulk change d/B: 1.0951e-03 (no unit)
1/B - 1/C11: 0.6667 A^3/eV
M isothermal: 1.080000 eV/A^3 = 173.035 GPa
M adiabatic: 1.080473 eV/A^3 = 173.111 GPa
Fractional change of M, direct: 4.377604e-04 (no unit)
First-order formula: 4.380480e-04 (no unit)
First order with adiabatic B, C11: 4.372815e-04 (no unit)
Relative error of first order: 6.57e-04 (no unit)
Fitted power of d in remainder: 1.9976 (no unit)
In-plane strain for cooling: 1.0 %
Normal strain at that strain: -0.801 %
Adiabatic temperature change: -1.679 K
Hot film, elastic constants kept fixed
Temperature: 900 K
Linear expansion: 4.0e-06 1/K
Heat capacity: 1.3e-05 eV/(A^3 K)
Bulk modulus difference d: 3.589e-03 eV/A^3
Fractional change of M: 2.384e-03 (no unit)
Neglected effects at 300 K, rough parameters
C111, C112, C123: -5.0, -2.8, -0.4 eV/A^3
Third-order change of stress/strain: -3.13 %
Miscut toward [110]: 1.0 degree
Fractional change of M by miscut: 2.19e-04 (no unit)
Fractional softening of M: 1.0e-04 1/K
Warming that cancels the effect: 4.38 K
Film thickness: 100 nm
Surface modulus, assumed scale: 0.6 eV/A^2
Surface fraction of M: 5.56e-04 (no unit)
Thermal diffusivity, bulk: 0.8 cm2/s
Heat-loss time to ideal sink: 50.7 ps
Matching frequency: 3.14 GHz
OK
```
